# Fick and Soret balance of vacancies around a hot filament: a program that tests the result

```python
"""Steady vacancy profile around a hot filament (Fick plus Soret flux).

Result under test: J = -D [grad c + c Q/(k T^2) grad T] = 0 with constant Q
gives c = C exp(Q/(k T)), independent of D.
c: vacancy concentration, D: diffusivity, T: temperature, Q: reduced heat
of transport (Q < 0 drives vacancies to the hot side), k: Boltzmann constant.
Internal units: nm, s, K, eV, W; concentrations in 1/nm^3.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import spsolve

k = const.k / const.e
core_radius, cold_radius, length = 2.0, 20.0, 40.0
T_cold = 300.0
voltage, current = 2.0, 40e-6
kappa_oxide, kappa_core = 1.4e-9, 5.0e-9      # W/(nm K)
Q = -0.10
mean_c = 0.1                                  # 1/nm^3
D_prefactor = 1e11                            # nm^2/s
barrier = 1.2
hold_time = 1.0
line_power = voltage * current / length       # W/nm
g = line_power / (2 * np.pi * kappa_oxide)
core_rise = line_power / (4 * np.pi * kappa_core)


def temperature(r):
    """Closed-form radial temperature."""
    outside = T_cold + g * np.log(cold_radius / np.maximum(r, core_radius))
    inside = core_rise * (1 - np.minimum(r, core_radius)**2 / core_radius**2)
    return outside + inside


def heat_field(r_max, h_r, n_z, cold_ends, cold_rim):
    """Finite-volume temperature on half the filament length."""
    n_r = round(r_max / h_r)
    h_z = length / 2 / n_z
    r = (np.arange(n_r) + 0.5) * h_r
    kap = np.where(r < core_radius, kappa_core, kappa_oxide)
    ring = 2 * np.pi * r * h_r
    rows, cols, vals = [], [], []
    diagonal = np.zeros(n_r * n_z)
    source = np.zeros(n_r * n_z)

    def link(p, q, conductance):
        rows.extend((p, q))
        cols.extend((q, p))
        vals.extend((-conductance, -conductance))
        diagonal[p] += conductance
        diagonal[q] += conductance

    for i in range(n_r):
        face = 2 * np.pi * (i + 1) * h_r * h_z
        for j in range(n_z):
            p = i * n_z + j
            if r[i] < core_radius:
                source[p] = (line_power * ring[i] * h_z
                             / (np.pi * core_radius**2))
            if i + 1 < n_r:
                resistance = h_r / 2 * (1 / kap[i] + 1 / kap[i + 1])
                link(p, p + n_z, face / resistance)
            elif cold_rim:
                diagonal[p] += face * kap[i] / (h_r / 2)
            if j + 1 < n_z:
                link(p, p + 1, kap[i] * ring[i] / h_z)
            if j == 0 and cold_ends:
                diagonal[p] += kap[i] * ring[i] / (h_z / 2)
    index = np.arange(n_r * n_z)
    matrix = coo_matrix((np.r_[vals, diagonal],
                         (np.r_[rows, index], np.r_[cols, index]))).tocsc()
    return r, T_cold + spsolve(matrix, source).reshape(n_r, n_z)


def transport_matrix(r, T, prefactor, energy, heat):
    """Matrix M of dc/dt = M c from centred Fick and Soret fluxes."""
    h = r[1] - r[0]
    T_face = (T[1:] + T[:-1]) / 2
    D = prefactor * np.exp(-energy / (k * T_face))
    soret = heat * np.diff(T) / h / (k * T_face**2)
    out_coef = D * (1 / h - soret / 2)
    back_coef = D * (1 / h + soret / 2)
    r_face = r[:-1] + h / 2
    M = np.zeros((len(r), len(r)))
    i = np.arange(len(r) - 1)
    left, right = r_face / (r[:-1] * h), r_face / (r[1:] * h)
    M[i, i] -= left * out_coef
    M[i, i + 1] += left * back_coef
    M[i + 1, i] += right * out_coef
    M[i + 1, i + 1] -= right * back_coef
    return M


def closed_profile(heat):
    """Closed-form profile with the mean concentration fixed."""
    def phi(r):
        return np.exp(heat / k * (1 / temperature(r) - 1 / T_cold))
    integral = quad(lambda r: phi(r) * r, 0, cold_radius,
                    points=[core_radius], epsabs=1e-11)[0]
    factor = mean_c * cold_radius**2 / (2 * integral)
    return lambda r: factor * phi(r)


# Zero flux for an arbitrary three-dimensional temperature field
x, y, z = sp.symbols("x y z", real=True)
q_s, k_s, C_s = sp.symbols("q k C", positive=True)
T_s = sp.Function("T")(x, y, z)
c_s = C_s * sp.exp(q_s / (k_s * T_s))
for u in (x, y, z):
    drive = sp.diff(c_s, u) + c_s * q_s / (k_s * T_s**2) * sp.diff(T_s, u)
    assert sp.simplify(drive) == 0

# Radial temperature: numerical heat balance against the closed form
r, field = heat_field(cold_radius, 0.05, 1, False, True)
T_num = field[:, 0]
assert np.max(np.abs(T_num - temperature(r))) < 0.1

# Steady concentration for both signs of Q and two diffusivity laws
for heat in (Q, -Q):
    for energy in (0.0, 0.3):
        M = transport_matrix(r, T_num, 1.0, energy, heat)
        M[-1] = r / r.sum()
        rhs = np.zeros(len(r))
        rhs[-1] = mean_c
        c_num = np.linalg.solve(M, rhs)
        assert np.max(np.abs(c_num / closed_profile(heat)(r) - 1)) < 2e-3
    if heat == Q:
        slope = np.gradient(np.log(c_num), np.log(r))
        m = np.argmin(np.abs(r - 5.0))
        expected = Q * g / (k * temperature(r[m])**2)
        assert abs(slope[m] / expected - 1) < 0.01
steady, reverse = closed_profile(Q), closed_profile(-Q)


# Hopping chain: activation energy supplied at fraction f of the jump
def chain_log_ratio(f, energy, n=60):
    def T_line(s):
        return 850.0 - 550.0 * s / (n - 1)
    s = np.arange(n - 1)
    forward = np.exp(-energy / (k * T_line(s + f)))
    backward = np.exp(-energy / (k * T_line(s + 1 - f)))
    W = np.zeros((n, n))
    W[s, s] -= forward
    W[s + 1, s] += forward
    W[s + 1, s + 1] -= backward
    W[s, s + 1] += backward
    W[-1] = 1.0
    rhs = np.zeros(n)
    rhs[-1] = 1.0
    p = np.linalg.solve(W, rhs)
    return np.log(p[-1] / p[0])


for f in (0.0, 0.5, 0.6, 1.0):
    predicted = (1 - 2 * f) * 0.3 / k * (1 / 300.0 - 1 / 850.0)
    assert abs(chain_log_ratio(f, 0.3) - predicted) < 0.02
jump_fraction = (1 - Q / barrier) / 2

# Site exclusion: integrate the flux balance at high filling
T_center, T_wall = float(temperature(0.0)), float(temperature(core_radius))
filling = solve_ivp(lambda T, w: -w * (1 - w) * Q / (k * T**2),
                    (T_cold, T_center), [0.2], rtol=1e-10, atol=1e-12).y[0, -1]
odds_gain = filling / (1 - filling) / (0.2 / 0.8)
contrast = np.exp(Q / k * (1 / T_center - 1 / T_cold))
assert abs(odds_gain / contrast - 1) < 1e-6
site_density = 2 * 2.2 / 60.08 * const.N_A * 1e-21   # O sites per nm^3
phi_grid = np.exp(Q / k * (1 / temperature(r) - 1 / T_cold))


def excluded_c(scale, phi):
    return site_density * scale * phi / (1 + scale * phi)


scale = brentq(lambda s: np.sum(r * excluded_c(s, phi_grid)) / r.sum()
               - mean_c, 1e-8, 1.0, xtol=1e-14)
center_excluded = excluded_c(scale, contrast)

# Lower site energy in the core: smooth narrow step against the sharp formula
offset, width = 0.10, 0.01
step_log = quad(lambda s: offset / (2 * width)
                / np.cosh((s - core_radius) / width)**2 / (k * temperature(s)),
                core_radius - 0.2, core_radius + 0.2, points=[core_radius])[0]
offset_factor = np.exp(offset / (k * T_wall))
assert abs(np.exp(step_log) / offset_factor - 1) < 0.01

# Finite hold from a uniform start, with the cold oxide kinetically frozen
M = transport_matrix(r, T_num, D_prefactor, barrier, Q)
times = np.r_[0.0, np.geomspace(1e-7, hold_time, 500)]
held = np.full(len(r), mean_c)
for dt in np.diff(times):
    band = np.zeros((3, len(r)))
    band[0, 1:] = -dt * np.diag(M, 1)
    band[1] = 1 - dt * np.diag(M)
    band[2, :-1] = -dt * np.diag(M, -1)
    held = solve_banded((1, 1), band, held)
assert abs(np.sum(r * held) / np.sum(r) / mean_c - 1) < 1e-6


def held_at(radius):
    return float(np.interp(radius, r, held))


held_ratio = held_at(0.0) / held_at(3.0)
law_ratio = float(steady(0.0) / steady(3.0))
assert abs(held_ratio / law_ratio - 1) < 0.05
assert abs(held_at(10.0) / mean_c - 1) < 0.01
assert held_at(0.0) < 0.5 * steady(0.0)

# Cold electrodes in place of the cold rim, with axial heat flow
r2, field2 = heat_field(60.0, 0.25, 40, True, False)
T_mid = field2[0, -1]
assert abs((T_mid - T_cold) / (T_center - T_cold) - 1) < 0.15

# Oxide conductivity rising with temperature
kappa_slope = 6e-4
T_wall_var = solve_ivp(
    lambda s, T: -g / (s * (1 + kappa_slope * (T - T_cold))),
    (cold_radius, core_radius), [T_cold], rtol=1e-9, atol=1e-8).y[0, -1]
T_center_var = T_wall_var + core_rise


def contrast_at(T):
    return np.exp(Q / k * (1 / T - 1 / T_cold))


# Core content, and forces if every vacancy carried one bare charge
core_hot = 2 * np.pi * quad(lambda s: steady(s) * s, 0, core_radius)[0]
core_uniform = np.pi * core_radius**2 * mean_c
soret_field = abs(Q) * g / (core_radius * T_wall)
eps_oxide = 3.9
self_field = ((core_hot - core_uniform) * 1e9 * const.e
              / (2 * np.pi * const.epsilon_0 * eps_oxide
                 * core_radius * 1e-9)) * 1e-9
assert self_field > 10 * soret_field


def wall_time(energy):
    return core_radius**2 / (D_prefactor * np.exp(-energy / (k * T_wall)))


print(f"core radius, cold radius, length: {core_radius}, {cold_radius}, {length} nm")
print(f"voltage {voltage} V, current {current*1e6:.0f} uA")
print(f"power per length: {line_power*1e6:.2f} uW/nm")
print(f"conductivity oxide, core: {kappa_oxide*1e9}, {kappa_core*1e9} W/(m K)")
print(f"temperature scale g: {g:.1f} K")
print(f"core rise, wall to axis: {core_rise:.1f} K")
print(f"heat of transport Q: {Q:.2f} eV")
print(f"mean concentration: {mean_c*1e21:.2e} cm^-3")
print("r (nm), T (K), c steady, c after hold (cm^-3):")
for radius in (0.0, 2.0, 3.0, 5.0, 10.0, 20.0):
    print(f"  {radius:4.1f} {float(temperature(radius)):6.1f} "
          f"{float(steady(radius))*1e21:.3e} {held_at(radius)*1e21:.3e}")
print(f"steady axis/rim ratio: {contrast:.2f}")
print(f"axis c for Q = {-Q:+.2f} eV: {float(reverse(0.0))*1e21:.3e} cm^-3")
print(f"local exponent outside wall: {Q*g/(k*T_wall**2):.3f}")
print(f"local exponent at cold rim: {Q*g/(k*T_cold**2):.3f}")
print(f"core vacancies, uniform: {core_uniform:.2f} per nm")
print(f"core vacancies, steady hot: {core_hot:.2f} per nm")
print(f"hopping barrier: {barrier} eV")
print(f"D prefactor: {D_prefactor*1e-14:.1e} cm^2/s")
print(f"jump fraction f giving Q: {jump_fraction:.3f}")
print(f"hold time: {hold_time} s")
print(f"axis/3 nm ratio, hold: {held_ratio:.4f}")
print(f"axis/3 nm ratio, law: {law_ratio:.4f}")
print(f"a^2/D at wall, {barrier} eV: {wall_time(barrier):.2e} s")
print(f"a^2/D at wall, 4 eV: {wall_time(4.0):.2e} s")
print(f"axis T with cold electrodes, no cold rim: {T_mid:.1f} K")
print(f"axis/ambient ratio at that T: {contrast_at(T_mid):.2f}")
print(f"oxide conductivity slope: {kappa_slope:.1e} per K")
print(f"axis T with that slope: {T_center_var:.1f} K")
print(f"axis/rim ratio with that slope: {contrast_at(T_center_var):.2f}")
print(f"oxygen site density: {site_density*1e21:.2e} cm^-3")
print(f"axis c with site exclusion: {center_excluded*1e21:.3e} cm^-3")
print(f"core factor for {offset:.2f} eV lower site energy: {offset_factor:.2f}")
print(f"applied axial field: {voltage/length*10:.2f} MV/cm")
print(f"Soret force at wall / e: {soret_field*10:.3f} MV/cm")
print(f"oxide relative permittivity: {eps_oxide}")
print(f"self-field of bare charged excess: {self_field*10:.1f} MV/cm")
print("tests ok")
```

Output:

```
core radius, cold radius, length: 2.0, 20.0, 40.0 nm
voltage 2.0 V, current 40 uA
power per length: 2.00 uW/nm
conductivity oxide, core: 1.4, 5.0 W/(m K)
temperature scale g: 227.4 K
core rise, wall to axis: 31.8 K
heat of transport Q: -0.10 eV
mean concentration: 1.00e+20 cm^-3
r (nm), T (K), c steady, c after hold (cm^-3):
   0.0  855.4 4.070e+20 1.585e+20
   2.0  823.5 3.862e+20 1.501e+20
   3.0  731.3 3.233e+20 1.259e+20
   5.0  615.2 2.396e+20 9.383e+19
  10.0  457.6 1.251e+20 9.989e+19
  20.0  300.0 3.302e+19 1.000e+20
steady axis/rim ratio: 12.32
axis c for Q = +0.10 eV: 1.686e+19 cm^-3
local exponent outside wall: -0.389
local exponent at cold rim: -2.932
core vacancies, uniform: 1.26 per nm
core vacancies, steady hot: 4.98 per nm
hopping barrier: 1.2 eV
D prefactor: 1.0e-03 cm^2/s
jump fraction f giving Q: 0.542
hold time: 1.0 s
axis/3 nm ratio, hold: 1.2586
axis/3 nm ratio, law: 1.2587
a^2/D at wall, 1.2 eV: 8.83e-04 s
a^2/D at wall, 4 eV: 1.21e+14 s
axis T with cold electrodes, no cold rim: 815.2 K
axis/ambient ratio at that T: 11.53
oxide conductivity slope: 6.0e-04 per K
axis T with that slope: 791.9 K
axis/rim ratio with that slope: 11.05
oxygen site density: 4.41e+22 cm^-3
axis c with site exclusion: 4.046e+20 cm^-3
core factor for 0.10 eV lower site energy: 4.09
applied axial field: 0.50 MV/cm
Soret force at wall / e: 0.138 MV/cm
oxide relative permittivity: 3.9
self-field of bare charged excess: 13.8 MV/cm
tests ok
```
